# Delay of a Repeated Wire After Its Resistivity Doubles: verification in Python

```python
# Result under test: a repeated wire is designed for least Bakoglu delay.
# If its resistance per length r is then multiplied by x, the delay grows by
# (1+x)/2 with the repeaters frozen and by sqrt(x) after reoptimization.
# For x = 2: 1.5 and 1.414.
# Symbols: h = repeater size, k = number of stages (real unless stated),
# R0, C0 = output resistance and input capacitance of a unit repeater,
# c = wire capacitance per length, a and b = delay coefficients 0.7 and 0.4.
# Internal units: kOhm, fF, ps, nH, um  (kOhm*fF = ps, nH/kOhm = ps).
import numpy as np
from scipy.constants import mu_0
from scipy.linalg import expm
from scipy.optimize import brentq, minimize, minimize_scalar

WIDTH_NM, HEIGHT_NM = 40.0, 80.0
RHO_UOHM_CM = 4.0
LENGTH = 1000.0
C_WIRE = 0.2
R0, C0 = 10.0, 0.1
A_COEF, B_COEF = 0.7, 0.4
# 1 uOhm cm = 10 Ohm nm, and 1 Ohm/nm = 1 kOhm/um
R_WIRE = 10.0 * RHO_UOHM_CM / (WIDTH_NM * HEIGHT_NM)


def delay_terms(r, h, k):
    """Driver-wire, driver-gate, wire-wire and wire-gate delays in ps."""
    seg = LENGTH / k
    return np.array([k * A_COEF * (R0 / h) * C_WIRE * seg,
                     k * A_COEF * (R0 / h) * h * C0,
                     k * B_COEF * r * seg * C_WIRE * seg,
                     k * A_COEF * r * seg * h * C0])


def line_delay(r, h, k, a=A_COEF, b=B_COEF, c_out=0.0, r_via=0.0):
    """Stage delay times k; r_via sits at each end of every segment."""
    seg = LENGTH / k
    cw, rw, load = C_WIRE * seg, r * seg, h * C0
    stage = a * (R0 / h) * (cw + load + h * c_out)
    stage += rw * (b * cw + a * load)
    stage += a * r_via * (cw + 2 * load)
    return k * stage


def best_design(delay, r):
    """Numerical search for the least delay over real h and k."""
    res = minimize(lambda z: delay(r, np.exp(z[0]), np.exp(z[1])),
                   np.log([30.0, 30.0]), method="Nelder-Mead",
                   options={"xatol": 1e-7, "fatol": 1e-9})
    return np.exp(res.x)


def growth(delay, x=2.0):
    """Delay growth (frozen, reoptimized) when r becomes x*r."""
    old = best_design(delay, R_WIRE)
    new = best_design(delay, x * R_WIRE)
    start = delay(R_WIRE, *old)
    return delay(x * R_WIRE, *old) / start, delay(x * R_WIRE, *new) / start


def ladder_delay(r, h, k, n=40):
    """k times the 50 percent step delay of one stage, as an RC ladder."""
    seg = LENGTH / k
    cap = np.full(n + 1, C_WIRE * seg / n)
    cap[0] *= 0.5
    cap[-1] = 0.5 * cap[-1] + h * C0
    g = n / (r * seg)
    cond = np.diag(np.r_[g, np.full(n - 1, 2 * g), g])
    cond -= g * (np.eye(n + 1, k=1) + np.eye(n + 1, k=-1))
    cond[0, 0] += h / R0
    root = np.sqrt(cap)
    rate, mode = np.linalg.eigh(cond / np.outer(root, root))
    weight = mode[-1] / root[-1] * (mode.T @ root)
    t_max = 3 * line_delay(r, h, k, 1.0, 0.5) / k
    return k * brentq(lambda t: 0.5 - weight @ np.exp(-rate * t), 0, t_max)


def inductive_delay(r, h, k, ind, n=40):
    """Same as ladder_delay, with inductance ind (nH/um) in the wire."""
    seg = LENGTH / k
    cap = np.full(n + 1, C_WIRE * seg / n)
    cap[0] *= 0.5
    cap[-1] = 0.5 * cap[-1] + h * C0
    res, lind = r * seg / n, ind * seg / n
    m = np.zeros((2 * n + 1, 2 * n + 1))
    m[0, 0] = -h / R0 / cap[0]
    for j in range(n):
        cur = n + 1 + j
        m[j, cur] -= 1 / cap[j]
        m[j + 1, cur] += 1 / cap[j + 1]
        m[cur, j], m[cur, j + 1], m[cur, cur] = 1 / lind, -1 / lind, -res / lind
    start = np.r_[-np.ones(n + 1), np.zeros(n)]
    t_max = 3 * line_delay(r, h, k, 1.0, 0.5) / k
    return k * brentq(lambda t: (expm(m * t) @ start)[n] + 0.5, 0, t_max,
                      xtol=1e-8)


# --- optimum: numerical search against closed forms
h1, k1 = best_design(line_delay, R_WIRE)
h2, k2 = best_design(line_delay, 2 * R_WIRE)
T1 = line_delay(R_WIRE, h1, k1)
T_frozen = line_delay(2 * R_WIRE, h1, k1)
T2 = line_delay(2 * R_WIRE, h2, k2)
h_formula = np.sqrt(R0 * C_WIRE / (R_WIRE * C0))
k_formula = LENGTH * np.sqrt(B_COEF * R_WIRE * C_WIRE / (A_COEF * R0 * C0))
T_formula = (2 * (A_COEF + np.sqrt(A_COEF * B_COEF)) * LENGTH
             * np.sqrt(R0 * C0 * R_WIRE * C_WIRE))
assert abs(h1 / h_formula - 1) < 1e-5
assert abs(k1 / k_formula - 1) < 1e-5
assert abs(T1 / T_formula - 1) < 1e-9
terms1 = delay_terms(R_WIRE, h1, k1)
terms_frozen = delay_terms(2 * R_WIRE, h1, k1)
terms2 = delay_terms(2 * R_WIRE, h2, k2)
assert abs(terms1.sum() / T1 - 1) < 1e-12
assert abs(terms1[0] / terms1[3] - 1) < 1e-4
assert abs(terms1[1] / terms1[2] - 1) < 1e-4

# --- growth laws, for doubling and for other factors
for x in (0.5, 2.0, 3.0, 10.0):
    frozen_x, reopt_x = growth(line_delay, x)
    assert abs(frozen_x - (1 + x) / 2) < 1e-4
    assert abs(reopt_x - np.sqrt(x)) < 1e-6
assert abs(h2 * k2 / (h1 * k1) - 1) < 1e-5
assert abs(k2 / k1 - np.sqrt(2)) < 1e-4

# --- redesign of one variable only
k_only = minimize_scalar(lambda k: line_delay(2 * R_WIRE, h1, k),
                         bounds=(5, 300), method="bounded").fun / T1
h_only = minimize_scalar(lambda h: line_delay(2 * R_WIRE, h, k1),
                         bounds=(5, 300), method="bounded").fun / T1
p, q = terms1[0] / T1, terms1[1] / T1
assert abs(k_only - (3 * p + 2 * np.sqrt(2) * q)) < 1e-5
assert abs(h_only - (2 * np.sqrt(2) * p + 3 * q)) < 1e-5

# --- a start away from the optimum breaks the 1.5 law
oversized = (line_delay(2 * R_WIRE, 2 * h1, k1)
             / line_delay(R_WIRE, 2 * h1, k1))
assert oversized > 1.6

# --- the fitted formula against the RC ladder
T_ladder = ladder_delay(R_WIRE, h1, k1)
assert abs(ladder_delay(R_WIRE, h1, k1, 80) / T_ladder - 1) < 1e-3
assert abs(T_ladder / T1 - 1) < 0.05
lad_frozen, lad_reopt = growth(ladder_delay)
assert abs(lad_reopt - np.sqrt(2)) < 1e-5
assert abs(lad_frozen - 1.5) < 0.04

# --- slow edges (Elmore limit), output capacitance, vias
elmore = lambda r, h, k: line_delay(r, h, k, 1.0, 0.5)
T_elmore = elmore(R_WIRE, h1, k1)
elm_frozen, elm_reopt = growth(elmore)
C_OUT = 0.1
loaded = lambda r, h, k: line_delay(r, h, k, c_out=C_OUT)
T_loaded = loaded(R_WIRE, *best_design(loaded, R_WIRE))
out_frozen, out_reopt = growth(loaded)
for f, s in ((elm_frozen, elm_reopt), (out_frozen, out_reopt)):
    assert abs(f - 1.5) < 1e-4 and abs(s - np.sqrt(2)) < 1e-6
R_VIA = 0.020
with_via = lambda r, h, k: line_delay(r, h, k, r_via=R_VIA)
T_via = with_via(R_WIRE, h1, k1)
via_frozen, via_reopt = growth(with_via)
assert via_reopt < via_frozen < 1.5

# --- whole numbers of stages
ks = range(1, 201)
k1_int = min(ks, key=lambda k: line_delay(R_WIRE, h1, k))
k2_int = min(ks, key=lambda k: line_delay(2 * R_WIRE, h2, k))
T1_int = line_delay(R_WIRE, h1, k1_int)
int_frozen = line_delay(2 * R_WIRE, h1, k1_int) / T1_int
int_reopt = line_delay(2 * R_WIRE, h2, k2_int) / T1_int
assert abs(int_frozen - 1.5) < 0.01 and abs(int_reopt - np.sqrt(2)) < 0.01

# --- inductance and skin depth
IND = 1e-3
no_ind = inductive_delay(R_WIRE, h1, k1, IND * 1e-3)
assert abs(no_ind / T_ladder - 1) < 1e-3
ind_shift = inductive_delay(R_WIRE, h1, k1, IND) / T_ladder - 1
freq = 0.35 / (T1 / k1 * 1e-12)
skin_nm = 1e9 * np.sqrt(RHO_UOHM_CM * 1e-8 / (np.pi * freq * mu_0))
assert skin_nm > HEIGHT_NM

# --- designed at 25 C, used at 105 C; added resistivity does not vary with T
TCR, HEATING = 0.003, 80.0
r_hot = R_WIRE * (1 + TCR * HEATING)
T_hot = line_delay(r_hot, h1, k1)
hot_frozen = line_delay(r_hot + R_WIRE, h1, k1) / T_hot
hot_reopt = line_delay(r_hot + R_WIRE, h2, k2) / T_hot


def show(label, value, unit="", digits=3):
    print(f"{label}: {value:.{digits}f} {unit}".rstrip())


def show_terms(label, t):
    print(label + " A,B,C,D: " + ", ".join(f"{v:.2f}" for v in t) + " ps")


print(f"wire width, height: {WIDTH_NM:.0f}, {HEIGHT_NM:.0f} nm")
show("resistivity before", RHO_UOHM_CM, "uOhm cm", 1)
show("line length", LENGTH, "um", 0)
show("r before", 1e3 * R_WIRE, "Ohm/um", 2)
show("c", C_WIRE, "fF/um", 2)
show("R0", R0, "kOhm", 1)
show("C0", C0, "fF", 2)
show("optimal h before", h1, "", 2)
show("optimal k before", k1, "", 2)
show("segment length before", LENGTH / k1, "um", 2)
show("delay before", T1, "ps", 2)
show_terms("before", terms1)
show("delay, r doubled, frozen", T_frozen, "ps", 2)
show_terms("frozen", terms_frozen)
show("optimal h after", h2, "", 2)
show("optimal k after", k2, "", 2)
show("delay, r doubled, reoptimized", T2, "ps", 2)
show_terms("reoptimized", terms2)
show("growth frozen", T_frozen / T1, "", 4)
show("growth reoptimized", T2 / T1, "", 4)
show("frozen over reoptimized", T_frozen / T2, "", 4)
show("growth, only k redesigned", k_only, "", 4)
show("growth, only h redesigned", h_only, "", 4)
show("share p = A/T", p, "", 4)
show("share q = B/T", q, "", 4)
show("h*k before", h1 * k1, "", 1)
show("h*k after", h2 * k2, "", 1)
show("wire + gate capacitance before", C_WIRE * LENGTH + h1 * k1 * C0, "fF", 1)
show("wire + gate capacitance after", C_WIRE * LENGTH + h2 * k2 * C0, "fF", 1)
show("frozen growth from h twice optimal", oversized, "", 4)
show("RC ladder delay before", T_ladder, "ps", 2)
print(f"RC ladder growth frozen, reopt: {lad_frozen:.4f}, {lad_reopt:.4f}")
show("Elmore (slow edge) delay before", T_elmore, "ps", 2)
print(f"Elmore growth, h and k first optimized for it, frozen, reopt: {elm_frozen:.4f}, {elm_reopt:.4f}")
show("unit output capacitance tried", C_OUT, "fF", 2)
show("optimal delay with it", T_loaded, "ps", 2)
print(f"growth with it frozen, reopt: {out_frozen:.4f}, {out_reopt:.4f}")
show("via resistance per segment end", 1e3 * R_VIA, "Ohm", 0)
show("delay with vias, same h and k", T_via, "ps", 2)
print(f"growth with vias, h and k first optimized for them, frozen, reopt: {via_frozen:.4f}, {via_reopt:.4f}")
print(f"integer k before, after: {k1_int}, {k2_int}")
print(f"integer k growth frozen, reopt: {int_frozen:.4f}, {int_reopt:.4f}")
show("inductance tried", 1e3 * IND, "pH/um", 1)
show("delay change by inductance", 100 * ind_shift, "percent", 2)
show("upper estimate of edge frequency, 0.35/(stage delay)", freq / 1e9, "GHz", 0)
show("skin depth there", skin_nm, "nm", 0)
show("temperature coefficient tried", TCR, "1/K", 4)
show("heating above design temperature", HEATING, "K", 0)
show("hot delay before", T_hot, "ps", 2)
print(f"hot growth frozen, reopt: {hot_frozen:.4f}, {hot_reopt:.4f}")
print("no test failed")
```

Printed output:

```
wire width, height: 40, 80 nm
resistivity before: 4.0 uOhm cm
line length: 1000 um
r before: 12.50 Ohm/um
c: 0.20 fF/um
R0: 10.0 kOhm
C0: 0.10 fF
optimal h before: 40.00
optimal k before: 37.80
segment length before: 26.46 um
delay before: 122.92 ps
before A,B,C,D: 35.00, 26.46, 26.46, 35.00 ps
delay, r doubled, frozen: 184.37 ps
frozen A,B,C,D: 35.00, 26.46, 52.92, 70.00 ps
optimal h after: 28.28
optimal k after: 53.45
delay, r doubled, reoptimized: 173.83 ps
reoptimized A,B,C,D: 49.50, 37.42, 37.42, 49.50 ps
growth frozen: 1.5000
growth reoptimized: 1.4142
frozen over reoptimized: 1.0607
growth, only k redesigned: 1.4631
growth, only h redesigned: 1.4511
share p = A/T: 0.2847
share q = B/T: 0.2153
h*k before: 1511.9
h*k after: 1511.9
wire + gate capacitance before: 351.2 fF
wire + gate capacitance after: 351.2 fF
frozen growth from h twice optimal: 1.6869
RC ladder delay before: 123.70 ps
RC ladder growth frozen, reopt: 1.4967, 1.4142
Elmore (slow edge) delay before: 170.87 ps
Elmore growth, h and k first optimized for it, frozen, reopt: 1.5000, 1.4142
unit output capacitance tried: 0.10 fF
optimal delay with it: 144.83 ps
growth with it frozen, reopt: 1.5000, 1.4142
via resistance per segment end: 20 Ohm
delay with vias, same h and k: 129.95 ps
growth with vias, h and k first optimized for them, frozen, reopt: 1.4748, 1.3931
integer k before, after: 38, 53
integer k growth frozen, reopt: 1.4988, 1.4142
inductance tried: 1.0 pH/um
delay change by inductance: 0.13 percent
upper estimate of edge frequency, 0.35/(stage delay): 108 GHz
skin depth there: 307 nm
temperature coefficient tried: 0.0030 1/K
heating above design temperature: 80 K
hot delay before: 137.66 ps
hot growth frozen, reopt: 1.4464, 1.3385
no test failed
```
